# Undercuts and Base Angle of an Isotropically Overetched Silicon Film: a numerical check

```python
"""
Isotropic overetch of a masked silicon film on a stop layer.
Result under test, for film thickness h, overetch fraction f, R = (1+f) h:
  top undercut    = R
  bottom undercut = sqrt(R^2 - h^2)
  base angle      = arccos(h/R), inside the silicon, from the stop surface
  foot speed      = (silicon rate) / sin(base angle)
The independent road is a grid solution of |grad T| = 1/rate, where T is the
time at which the etch front arrives. Grid units: h = 1, silicon rate = 1.
"""
import math
import numpy as np
from scipy import constants

BIG = 1.0e9


def arrival_times(n, stop_rate=None):
    """Arrival times with n cells across the film; None means inert stop.

    Returns the film rows (depth 0 to 1) and columns under the mask.
    The free surface is the opening; mask and inert stop are walls.
    """
    step = 1.0 / n
    n_open = n // 4
    n_cols = n_open + (9 * n) // 5 + 1
    n_rows = n + 1 + (0 if stop_rate is None else n // 4)
    # A border of unreachable nodes represents the walls.
    times = [[BIG] * (n_cols + 2) for _ in range(n_rows + 2)]
    for j in range(1, n_open + 2):
        times[1][j] = 0.0
    row_orders = (range(1, n_rows + 1), range(n_rows, 0, -1))
    col_orders = (range(1, n_cols + 1), range(n_cols, 0, -1))
    for _ in range(60):
        change = 0.0
        for rows in row_orders:
            for cols in col_orders:
                for i in rows:
                    row, up, down = times[i], times[i - 1], times[i + 1]
                    cost = step if i <= n + 1 else step / stop_rate
                    for j in cols:
                        a = min(row[j - 1], row[j + 1])
                        b = min(up[j], down[j])
                        if abs(a - b) >= cost:
                            new = min(a, b) + cost
                        else:
                            new = 0.5 * (a + b + math.sqrt(
                                2.0 * cost * cost - (a - b) ** 2))
                        if new < row[j]:
                            change = max(change, row[j] - new)
                            row[j] = new
        if change < 1e-12:
            break
    else:
        raise RuntimeError("arrival times did not converge")
    return np.array(times)[1:n + 2, n_open + 1:n_cols + 1]


def front_position(times, row, time):
    """Lateral front position in one row, from the mask edge."""
    n = times.shape[0] - 1
    return np.interp(time, times[row], np.arange(times.shape[1]) / n)


def measured_profile(times, time):
    """Top undercut, bottom undercut, base angle (deg), foot speed."""
    n = times.shape[0] - 1
    k = n // 20
    top = front_position(times, 0, time)
    x0, x1, x2 = (front_position(times, n - m * k, time) for m in range(3))
    dx_dz = (3 * x0 - 4 * x1 + x2) / (2 * k / n)
    angle = math.degrees(math.atan2(1.0, -dx_dz))
    speed = (front_position(times, n, time + 0.05)
             - front_position(times, n, time - 0.05)) / 0.1
    return np.array([top, x0, angle, speed])


def profile_formula(thickness, distance):
    """Top undercut, bottom undercut and base angle in degrees."""
    bottom = math.sqrt(distance ** 2 - thickness ** 2)
    angle = math.degrees(math.acos(thickness / distance))
    return distance, bottom, angle


# ---- Tests against the arrival-time equation ----
coarse = arrival_times(80)
fine = arrival_times(160)
print("GRID TEST (film thickness = 1, silicon rate = 1)")
for f in (0.3, 0.5, 0.7):
    # First-order grid error is reduced by extrapolation in the spacing.
    grid = 2 * measured_profile(fine, 1 + f) - measured_profile(coarse, 1 + f)
    top, bottom, angle = profile_formula(1.0, 1 + f)
    speed = 1 / math.sin(math.radians(angle))
    print(f"overetch {100*f:.0f} %: top undercut grid {grid[0]:.3f}, "
          f"formula {top:.3f}")
    print(f"  bottom undercut: grid {grid[1]:.3f}, formula {bottom:.3f}")
    print(f"  base angle: grid {grid[2]:.1f}, formula {angle:.1f} deg")
    print(f"  foot speed / rate: grid {grid[3]:.3f}, formula {speed:.3f}")
    assert abs(grid[0] - top) < 0.01 * top
    assert abs(grid[1] - bottom) < 0.015 * bottom
    assert abs(grid[2] - angle) < 1.0
    assert abs(grid[3] - speed) < 0.02 * speed

# ---- Example inputs: rough typical values for a wet polysilicon etch ----
film = 500.0            # nm
overetch = 0.5
rate_si = 100.0         # nm/min, undoped polysilicon
rate_oxide = 9.0        # nm/min, thermal oxide stop
rate_nitride = 0.2      # nm/min, nitride mask
stripe = 3000.0         # nm, width of mask stripe
rate_spread = 0.10      # relative
diffusivity = 1.0e-9    # m^2/s, fluoride species in the bath
outer_layer = 50.0e-6   # m, stagnant liquid layer
fluoride = 300.0        # mol/m^3, total fluoride in the bath

# ---- A slow stop leaves the silicon profile alone; one etching twice as
# fast as silicon does not (50 % overetch) ----
slow = arrival_times(80, rate_oxide / rate_si)
slow_difference = np.max(np.abs(slow - coarse))
assert slow_difference < 1e-9
fast_bottom = (2 * front_position(arrival_times(160, 2.0), 160, 1.5)
               - front_position(arrival_times(80, 2.0), 80, 1.5))
fast_formula = 2 * (1.5 - math.cos(math.radians(30)))
assert abs(fast_bottom - fast_formula) < 0.03 * fast_formula
assert fast_bottom > 1.05 * profile_formula(1.0, 1.5)[1]
print(f"slow stop: largest change of arrival time {slow_difference:.1e}")
print(f"stop twice as fast as silicon, 50 % overetch: bottom undercut "
      f"grid {fast_bottom:.3f}, formula {fast_formula:.3f}")

# ---- Worked example ----
clear_time = film / rate_si
extra_time = overetch * clear_time
total_time = clear_time + extra_time
distance = rate_si * total_time
top, bottom, angle = profile_formula(film, distance)
chord = math.degrees(math.atan2(film, top - bottom))
foot_speed = rate_si / math.sin(math.radians(angle))
print("WORKED EXAMPLE")
print(f"film thickness {film:.0f} nm, overetch {100*overetch:.0f} %")
print(f"rates: silicon {rate_si:.0f}, oxide {rate_oxide:.0f}, "
      f"nitride {rate_nitride:.1f} nm/min")
print(f"clearing time {clear_time:.1f} min, overetch time "
      f"{extra_time:.1f} min, total {total_time:.1f} min")
print(f"etch distance {distance:.0f} nm")
print(f"top undercut {top:.0f} nm = {top/film:.3f} film thicknesses")
print(f"bottom undercut {bottom:.1f} nm = {bottom/film:.3f} thicknesses")
print(f"top minus bottom undercut {top-bottom:.1f} nm")
print(f"base angle {angle:.2f} deg; top-to-bottom chord {chord:.1f} deg")
print(f"foot speed at the end {foot_speed:.1f} nm/min")
print(f"mask stripe {stripe:.0f} nm: silicon width at top "
      f"{stripe-2*top:.0f} nm, at bottom {stripe-2*bottom:.0f} nm")
assert stripe > 2 * top

# ---- Sizes of neglected effects ----
print("NEGLECTED EFFECTS")
for sign in (-1, 1):
    t, b, a = profile_formula(film, distance * (1 + sign * rate_spread))
    print(f"rate {100*sign*rate_spread:+.0f} %: top {t:.0f} nm, "
          f"bottom {b:.0f} nm, base angle {a:.1f} deg")
print(f"oxide lost in open area {rate_oxide*extra_time:.1f} nm")
print(f"mask edge recession {rate_nitride*total_time:.1f} nm")

lattice = constants.value("lattice parameter of silicon")
silicon_density = 8 / (lattice ** 3 * constants.N_A)      # mol/m^3
fluoride_flux = 6 * silicon_density * rate_si * 1e-9 / 60  # mol/(m^2 s)
slot_drop = fluoride_flux * top * 1e-9 / diffusivity / fluoride
outer_drop = fluoride_flux * outer_layer / diffusivity / fluoride
assert 0 < slot_drop < outer_drop < 1
rate_gain = 1 / (1 - outer_drop)
late_distance = film + rate_si * rate_gain * extra_time
t, b, a = profile_formula(film, late_distance)
print(f"bath: fluoride {fluoride/1000:.1f} mol/L, diffusivity "
      f"{diffusivity:.0e} m2/s, outer layer {outer_layer*1e6:.0f} um")
print(f"fluoride consumption {fluoride_flux:.2e} mol/(m2 s)")
print(f"fluoride drop along undercut {100*slot_drop:.2f} %")
print(f"fluoride drop across outer layer {100*outer_drop:.1f} %")
print(f"rate rise after clearing, at most {100*(rate_gain-1):.1f} %")
print(f"with that rise: top {t:.0f} nm, bottom {b:.0f} nm, "
      f"base angle {a:.1f} deg")
print("all tests passed")
```

Printed output:

```
GRID TEST (film thickness = 1, silicon rate = 1)
overetch 30 %: top undercut grid 1.300, formula 1.300
  bottom undercut: grid 0.826, formula 0.831
  base angle: grid 39.8, formula 39.7 deg
  foot speed / rate: grid 1.572, formula 1.565
overetch 50 %: top undercut grid 1.500, formula 1.500
  bottom undercut: grid 1.114, formula 1.118
  base angle: grid 48.1, formula 48.2 deg
  foot speed / rate: grid 1.346, formula 1.342
overetch 70 %: top undercut grid 1.700, formula 1.700
  bottom undercut: grid 1.371, formula 1.375
  base angle: grid 53.9, formula 54.0 deg
  foot speed / rate: grid 1.239, formula 1.237
slow stop: largest change of arrival time 0.0e+00
stop twice as fast as silicon, 50 % overetch: bottom undercut grid 1.264, formula 1.268
WORKED EXAMPLE
film thickness 500 nm, overetch 50 %
rates: silicon 100, oxide 9, nitride 0.2 nm/min
clearing time 5.0 min, overetch time 2.5 min, total 7.5 min
etch distance 750 nm
top undercut 750 nm = 1.500 film thicknesses
bottom undercut 559.0 nm = 1.118 thicknesses
top minus bottom undercut 191.0 nm
base angle 48.19 deg; top-to-bottom chord 69.1 deg
foot speed at the end 134.2 nm/min
mask stripe 3000 nm: silicon width at top 1500 nm, at bottom 1882 nm
NEGLECTED EFFECTS
rate -10 %: top 675 nm, bottom 453 nm, base angle 42.2 deg
rate +10 %: top 825 nm, bottom 656 nm, base angle 52.7 deg
oxide lost in open area 22.5 nm
mask edge recession 1.5 nm
bath: fluoride 0.3 mol/L, diffusivity 1e-09 m2/s, outer layer 50 um
fluoride consumption 8.29e-04 mol/(m2 s)
fluoride drop along undercut 0.21 %
fluoride drop across outer layer 13.8 %
rate rise after clearing, at most 16.0 %
with that rise: top 790 nm, bottom 612 nm, base angle 50.7 deg
all tests passed
```
